Which Phonons Carry the Heat in a Rough-Walled Rod?

**Problem**

A long circular rod of a dielectric crystal has diameter D = 500 nm and is held near T = 4 K. Treat the crystal as elastically isotropic, with two transverse phonon branches of sound speed cT = 4.2 km/s and one longitudinal branch of speed cL = 7.0 km/s. These round values lie in the rough regime of LiF. Phonons cross the rod without scattering in the bulk, and the walls are diffuse: a phonon leaves the wall with no memory of its incoming direction. Find the thermal conductivity and the fraction of the heat carried by the transverse branches. Then decide how far the fraction can be trusted for a real rod.

**A tempting solution**

At low temperature the heat capacity per volume of one branch varies as 1/c³. With r = cT/cL, the two transverse branches therefore hold the fraction

2/cT³ ÷ (2/cT³ + 1/cL³) = 2/(2 + r³)

of the heat capacity. For r = 0.600 this is 90.25 %. The walls limit every phonon to the same mean free path, set by D, so no branch seems to be favoured in transport. The transverse branches would then carry 90 % of the heat.

**Where it fails**

The heat capacity fraction is correct, and so is the common mean free path. The fault is in the last inference. In kinetic theory, a branch with heat capacity C, speed c and mean free path Λ conducts

κ = C c Λ/3.

Equal Λ does not make the contributions proportional to C, because the factor c remains. Longitudinal phonons store less energy but carry it faster. The shares of heat current and heat capacity would agree if all branches had the same diffusivity cΛ/3, which a common path does not provide.

Restoring the factor c repairs the scaling. Two points still need proof: that the path is the same for all branches even when the walls convert one polarization into another, and that its value is D.

**Heat capacity of one branch**

Below, C_j, c_j and κ_j refer to a single branch j, so the transverse contribution is counted twice. The temperature is taken far below the Debye temperature, where ω = c_j k. The number of modes per volume between k and k + dk is k² dk/(2π²). With k = ω/c_j this becomes ω² dω/(2π² c_j³), and the thermal energy density is

U_j = ∫₀^∞ ħω/(exp(ħω/k_BT) − 1) · ω²/(2π² c_j³) dω.

Setting x = ħω/(k_BT) takes the temperature out of the integral:

U_j = (k_BT)⁴/(2π² ħ³ c_j³) · ∫₀^∞ x³/(eˣ − 1) dx.

The integral is π⁴/15, so

U_j = π² (k_BT)⁴/(30 ħ³ c_j³).

Differentiating with respect to T gives C_j = 4U_j/T, or

C_j = (2π²/15) k_B (k_BT/ħc_j)³.

**What the walls do to the polarizations**

Let the rod lie along z and be much longer than D. Try a linear wall temperature, T(z) = T₀ + Gz, with a gradient G so small that all quantities may be linearized in it.

Suppose that the phonons leaving each wall point have the equilibrium distribution at the local temperature. A wall point at z then receives phonons emitted at z + Δ and z − Δ with equal weight, because the geometry is symmetric about z. The temperature excesses GΔ and −GΔ cancel. The total flux that arrives in each branch is therefore the equilibrium flux at T(z).

The cancellation requires the mean of |Δ| to be finite. For flights at a small angle α to the axis, |Δ| grows as D/α, while their weight is α·α dα: one factor from the solid angle and one from the cosine of incidence. The product varies as α⁰ · α dα, whose integral converges.

Now let the wall convert polarizations at fixed frequency. In equilibrium the energy flux incident on a wall, per unit area and frequency, is the energy density times c_j/4. The factor 1/4 is the average of the normal direction cosine over the incoming hemisphere, taken relative to the full solid angle. Hence

w_j = (c_j/4) · ħω n · ω²/(2π² c_j³) = ħω³ n/(8π² c_j²),

where n is the Bose occupation. Let P_ij be the fraction of the flux incident in branch i that leaves in branch j. A wall in equilibrium with the phonons must leave equilibrium undisturbed, which requires

Σ_i P_ij w_i = w_j.

Since the incident fluxes are the equilibrium ones at T(z), this relation says that the outgoing fluxes are too. The assumption made at the start is thus reproduced for any P_ij that obeys the condition. No branch gives net energy to the wall, and the linear profile is a steady solution. Conversion may be strong, but it does not shift the heat from one branch to another.

**The mean free path**

Consider a point in the cross-section at z and a phonon travelling at angle θ to the axis. Let s be the distance back to the wall, measured in the plane of the cross-section. The actual distance back is s/sinθ, and its axial component is s cosθ/sinθ. The phonon brings the temperature of the place it left,

T(z) − G s cosθ/sinθ.

Averaging over solid angle and over the cross-section, the heat flux in branch j is

q_j = ⟨c_j cosθ · [U_j(T(z)) − C_j G s cosθ/sinθ]⟩.

The first term vanishes because cosθ is odd about the plane θ = π/2. The second factorizes, since s depends on the position and the in-plane direction but not on θ:

q_j = −C_j c_j G · ⟨cos²θ/sinθ⟩ · s̄.

The angular average is

⟨cos²θ/sinθ⟩ = (1/4π) ∫₀^π (cos²θ/sinθ) 2π sinθ dθ = (1/2) ∫₀^π cos²θ dθ = π/4.

For s̄, fix an in-plane direction and divide the disc of radius R = D/2 into parallel chords. The chord at offset y from the centre has length ℓ = 2√(R² − y²). Integrating s along it gives ℓ²/2 = 2(R² − y²). Therefore

s̄ = (1/πR²) ∫₋R^R 2(R² − y²) dy = (2/πR²)(2R³ − 2R³/3) = 8R/(3π) = 4D/(3π).

All in-plane directions give the same value by symmetry. With κ_j = −q_j/G,

κ_j = C_j c_j · (π/4) · 4D/(3π) = C_j c_j D/3.

The mean free path is D for every branch. Inserting C_j gives

κ_j = (2π²/45) k_B⁴ T³ D/(ħ³ c_j²).

Three powers of 1/c_j come from the density of modes, and one is cancelled by the speed of transport. The transverse share of the heat is

f = 2/cT² ÷ (2/cT² + 1/cL²) = 2/(2 + r²),

where the last step multiplies numerator and denominator by cT².

The same power follows from counting waves. At fixed frequency, a rod of cross-section A much wider than the wavelength guides about Ak²/(4π) waves per branch, and k² = ω²/c_j². A slower branch has more channels at that frequency.

**Numbers for the rod**

The heat capacities per branch are 35.22 J/(m³ K) for transverse and 7.607 J/(m³ K) for longitudinal phonons. Hence

κ_T = 35.22 × 4200 × 500×10⁻⁹/3 = 0.02465 W/(m K),

κ_L = 7.607 × 7000 × 500×10⁻⁹/3 = 0.00888 W/(m K).

The total is 2κ_T + κ_L = 0.0582 W/(m K), and the transverse share is

f = 2/(2 + 0.36) = 0.847.

The transverse branches hold about 90 % of the heat capacity and carry about 85 % of the heat. One transverse branch conducts 2.78 times as much as the longitudinal one, which is 1/r².

**How far the speed ratio can move the share**

The share tends to 1 when cT is much smaller than cL. At the other end it is limited by elastic stability. With density ρ, shear modulus μ and bulk modulus K,

ρcT² = μ and ρcL² = K + 4μ/3,

so that

1/r² = 4/3 + K/μ.

A positive K requires r² < 3/4, and therefore f > 2/(2 + 3/4) = 8/11. In this model the transverse share exceeds 72.7 % for every stable isotropic solid.

**A rod of finite length**

Suppose that the rod ends in black reservoirs, which emit equilibrium phonons and absorb all that arrive. The linear temperature profile is then distorted near the ends, but the exchange of radiation between wall elements has the same geometry for every branch. One common wall temperature profile still satisfies the equations of all branches, and conversion that preserves equilibrium does not disturb it. The share is unchanged.

This was tested by solving the exchange equations for rods 25, 50 and 100 diameters long, with 90 % of the incident longitudinal flux re-emitted as transverse phonons. The share was again 84.75 %. For the rod of 50 µm, or 100 diameters, the conductivity deduced from the heat flow and the temperature difference between the reservoirs is about 0.97 of the long-rod value.

**When the walls are too smooth**

Suppose next that a phonon is reflected specularly with probability p, without conversion, and is otherwise re-emitted diffusely. This is a simplification. For r = 0.6, a smooth stress-free surface turns nearly 80 % of the longitudinal flux that strikes it from all directions into transverse waves. The results of this section therefore describe a model wall and not a free crystal surface. Specular reflection in a circular rod preserves θ, and successive in-plane chords have equal length ℓ. Averaged along a chord, the distance back to the first wall contact is ℓ/2. Each earlier specular contact adds a chord, so the mean distance back to the last diffuse emission is

ℓ/2 + ℓ(p + p² + …) = ℓ/2 + ℓp/(1 − p) = (ℓ/2)(1 + p)/(1 − p).

The conductivity gains the factor (1 + p)/(1 − p). If p were the same for all phonons, the share would not change in this model without conversion. For a real surface, p depends on wavelength.

A simple estimate takes Gaussian height variations of rms size η. At normal incidence a height h changes the phase by 2kh. Averaging the phase factor reduces the reflected amplitude by exp(−(2kη)²/2), and squaring this gives

p = exp(−(2kη)²).

At an angle β from the normal the phase change is 2kh cosβ, so phonons at grazing incidence are reflected more specularly. For simplicity the normal-incidence value of p is first used at all angles. At equal frequency the longitudinal wave has the smaller k, hence the larger p, and the transverse share falls.

For η much smaller than the wavelength, 1 − p ≈ (2kη)² and 1 + p ≈ 2, so

(1 + p)/(1 − p) ≈ 1/(2k²η²) = c_j²/(2ω²η²).

The factor c_j² cancels the 1/c_j² of the diffuse result. All three branches then conduct equally, and the share tends to 2/3. This limit depends on the absence of conversion and on the use of the normal-incidence p at all angles. If specular reflection mixes the polarizations, the branches no longer conduct independently and the share need not fall. This limit still ignores bulk scattering, which must eventually take over because the wall-limited conductivity grows without bound.

In the present rod, the integrand of the conductivity over frequency peaks at ħω = 3.83 k_BT. The wavelengths there are 13.2 nm for transverse and 21.9 nm for longitudinal phonons. With η = 5 nm, 2kη at the peak is about 4.8 and 2.9, and p for normal incidence is negligible there. Phonons of low frequency are still reflected specularly. In the simplified estimate they raise the conductivity by 6.7 % relative to diffuse walls and lower the share to 83.0 %. With η = 1 nm the same estimate gives 5.4 times the diffuse conductivity and a share of 67.8 %, already close to 2/3.

These figures leave out the grazing phonons, which matter greatly in a long rod. With the phase 2kh cosβ, p tends to 1 at grazing incidence for any roughness, and the wall-limited conductivity diverges unless bulk scattering is included. For η = 5 nm, an assumed bulk mean free path of 1 mm and a rod much longer than that path, the conductivity becomes about 9 times the diffuse value and the share about 75 %. For η = 1 nm the same conditions give about 63 times the diffuse value and again a share of about 75 %, not 67.8 %. The approach to 2/3 found above therefore belongs to the normal-incidence estimate only. In a shorter rod the ends cut off the longest flights, and the increase is smaller. Roughness on the scale of the wavelengths is therefore not enough to secure the 85 % result. The walls must also scatter grazing phonons diffusely, which this simple roughness model does not provide.

**When the temperature is too low or too high**

Cooling lengthens the wavelengths. This makes the walls smoother and eventually invalidates the bulk counting of modes. For a scalar wave that vanishes at the wall, the leading correction to the number of guided channels is −Pk/(4π), where P is the perimeter. Relative to Ak²/(4π), its size is P/(Ak) = 4/(kD). At the peak frequency this is 1.7 % for transverse and 2.8 % for longitudinal phonons. Elastic waves at a free surface obey other boundary conditions, so these figures indicate a magnitude only. "Low temperature" therefore means a window and not the limit T → 0.

Heating brings in dispersion and bulk scattering. For an assumed atomic spacing of 0.2 nm, the transverse wavevector at the peak is 3 % of π divided by the spacing, so linear dispersion is a good approximation. For an assumed rough bulk mean free path of 1 mm, D is 0.05 % of that path. With fully diffuse walls, bulk scattering then lowers the conductivity by about 0.2 %. This is more than 0.05 % because flights near the axis are much longer than D.

**What changes in a real LiF rod**

LiF is not elastically isotropic. In a cubic crystal the energy moves with a group velocity v that need not be parallel to k. In the derivation above, c_j cosθ becomes v_z, and cosθ/sinθ becomes v_z/v_⊥, where v_⊥ is the component of v across the rod. The density of modes for each direction of k varies as 1/c³, with c the phase speed in that direction. Therefore

κ_j = (2π² k_B⁴T³/15ħ³) · (4D/3π) · ⟨v_z²/(v_⊥ c³)⟩,

averaged over the directions of k. For a rod along [100], the cross-sectional plane is a mirror plane of the crystal, so the cancellation at the walls still holds.

Rough elastic constants of LiF are C11 = 110, C12 = 45 and C44 = 63 GPa, with a density of 2.6 g/cm³. They are close to room-temperature values. At 4 K the crystal is stiffer, so the figures below are estimates, and the excess over the isotropic average is especially sensitive to the constants. The ratio 2C44/(C11 − C12) is 1.94, where isotropy would require 1. An isotropic solid with the orientation-averaged stiffness (the Voigt average, with shear modulus (C11 − C12 + 3C44)/5) has cT = 4.42 km/s and cL = 7.19 km/s, and gives a share of 84.1 % and a conductivity of 0.053 W/(m K). The cubic calculation gives 93 % for the two slower branches and 0.083 W/(m K), which is 56 % above the averaged isotropic value. This excess depends on the averaging rule: it is 49 % for the Hill average and 42 % for the Reuss average. Doubling the angular mesh moves this conductivity by 0.19 % and the share by 0.013 percentage points. The choice of constants matters more. With values nearer those at 4 K (C11 = 124.6, C12 = 42.4 and C44 = 64.9 GPa, density 2.65 g/cm³), the share stays at 93 %, but the excess over the averaged isotropic conductivity becomes about 70 %.

For the [100] axis the correction is large, and it raises the share. Partly specular walls lower the share in the model without conversion, but that result should not be assumed for a free surface. The factor 1/v_⊥ favours phonons whose energy travels nearly along the rod. If v is replaced by a vector of length c along k, the [100] result falls back to 0.053 W/(m K) and 83 %, so the increase comes from the direction of energy flow. The figure for [100] should not be carried over to other axes. The same average taken for a [111] axis gives a share of about 78 %, below the isotropic value, although the cancellation at the walls was not shown for that axis.

The 85 % result thus belongs to an isotropic solid with diffuse walls, not to every crystal with a similar average speed ratio. For a LiF rod along [100], these rough constants and fully diffuse walls give about 93 %. This is a model estimate and not a measured value. Specular reflection at an actual surface could change it, and the size and direction of the change depend on how the surface converts polarizations. The numerical output below lists the main values used here. It does not include the results for the angle-dependent phase, for conversion at a smooth surface, for bulk scattering between diffuse walls, for the elastic constants nearer 4 K, for the Hill and Reuss averages, for v parallel to k or for the [111] axis.

Computed values

```
Rod diameter: 500 nm
Rod length: 50 um
Temperature: 4.0 K
Transverse sound speed: 4.2 km/s
Longitudinal sound speed: 7.0 km/s
Speed ratio cT/cL: 0.600
Heat capacity, one transverse branch: 35.22 J/(m^3 K)
Heat capacity, longitudinal branch: 7.607 J/(m^3 K)
Same from mode sum, transverse: 35.22 J/(m^3 K)
Same from mode sum, longitudinal: 7.607 J/(m^3 K)
Traced mean distance in section: 0.4244 diameters
Mean free path from tracing: 1.0000 diameters
Conductivity, one transverse branch: 0.02465 W/(m K)
Conductivity, longitudinal branch: 0.00888 W/(m K)
Conductivity, total: 0.05818 W/(m K)
Ratio of one transverse to longitudinal: 2.778
Transverse share of heat current: 84.75 %
Transverse share of heat capacity: 90.25 %
Share from exchange with conversion: 84.75 %
Long-rod resistance slope (theory 0.75): 0.7483 per diameter
Smallest share in a stable solid: 72.73 %
Neglected effects:
Finite length, conductivity factor: 0.9733
Heat-weighted peak of hbar*omega/(kB*T): 3.830
Transverse wavelength at peak: 13.2 nm
Longitudinal wavelength at peak: 21.9 nm
Perimeter correction, transverse: 1.68 %
Perimeter correction, longitudinal: 2.79 %
Assumed bulk mean free path: 1.0 mm
Diameter over bulk path: 0.050 %
Assumed atomic spacing: 0.2 nm
Transverse k over pi/spacing: 3.04 %
Share at roughness 5 nm: 82.95 %
Conductivity factor at that roughness: 1.0668
Share at roughness 1 nm: 67.77 %
Conductivity factor at that roughness: 5.403
Share at roughness 0.01 nm: 66.67 %
Rough LiF C11, C12, C44: 110, 45, 63 GPa
Rough LiF density: 2.6 g/cm^3
Elastic anisotropy 2*C44/(C11-C12): 1.94
Averaged cT, cL: 4.42, 7.19 km/s
Averaged isotropic share: 84.11 %
Averaged isotropic conductivity: 0.05293 W/(m K)
Cubic crystal share, two slow sheets: 93.07 %
Cubic crystal conductivity, [100] rod: 0.08283 W/(m K)
Share shift on doubling mesh: 0.013 percentage points
Conductivity shift on doubling mesh: 0.190 %
```
